# Surface grand potential as a linear function of oxygen chemical potential: a numerical check

```python
"""Result under test: for a fixed surface structure of an oxide MO in contact
with bulk MO and O2 gas, the surface grand potential per area is
    gamma = gamma0 - Gamma * dmu          (at fixed temperature)
dmu   : oxygen chemical potential minus half the O2 ground-state energy, eV
Gamma : oxygen excess (N_O - N_M) / (area of both slab faces), 1/Angstrom^2
Without vibrations of the solid one line serves all temperatures. With them
the slope at constant pressure is -Gamma + s_ex/s_O, where s_ex is the surface
excess entropy per area and s_O the gas entropy per O atom.
Model: CsCl-type MO, (001) faces, outer O layer of coverage 0, 1/2 or 1.
Each bond has a constant energy and a spring unstrained at the ideal length.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import gammaln, logsumexp

KB = const.k / const.e                        # eV/K
LATTICE = 3.0                                 # Angstrom
BOND = {"MO": -1.3, "MM": 0.1, "OO": 0.2}     # eV per bond
K_NEAR, K_NEXT = 5.0, 2.0                     # eV/Angstrom^2
MASS = {"M": 50.0, "O": 16.0}                 # atomic mass units
HALF_O2, E_METAL = -3.0, -4.0                 # eV per atom
O2_LENGTH, O2_QUANTUM = 1.2, 0.2              # Angstrom, eV
P0 = const.bar                                # Pa
TEMP = 1000.0                                 # K
CELL = LATTICE**2                             # area of the 1x1 cell
FACES = 2 * 4 * CELL                          # both faces of a 2x2 slab
TO_SI = const.e * 1e20                        # eV/Angstrom^2 to J/m^2

# neighbour steps in units of half the lattice constant
NEAR = list(itertools.product((-1, 1), repeat=3))
NEXT = [tuple(s * 2 * int(i == ax) for i in range(3))
        for ax in range(3) for s in (-1, 1)]


def analyse(atoms, period, kpts):
    """Bond energy and vibrational quanta of a periodic set of atoms."""
    index = {site: i for i, site in enumerate(atoms)}
    kind = list(atoms.values())
    n, nk = len(kind), len(kpts)
    dyn = np.zeros((nk, n, 3, n, 3), complex)
    energy = 0.0
    for site, i in index.items():
        for step in NEAR + NEXT:
            other = tuple((s + d) % L if L else s + d
                          for s, d, L in zip(site, step, period))
            if other not in index:
                continue
            j = index[other]
            energy += BOND["".join(sorted(kind[i] + kind[j]))] / 2
            vec = np.array(step, float)
            length2 = vec @ vec
            spring = K_NEAR if length2 < 3.5 else K_NEXT
            block = spring * np.outer(vec, vec) / length2
            phase = np.exp(1j * (kpts @ vec) / 2)[:, None, None]
            mi, mj = MASS[kind[i]], MASS[kind[j]]
            dyn[:, i, :, i, :] += block / mi
            dyn[:, i, :, j, :] -= block * phase / np.sqrt(mi * mj)
    w2 = np.linalg.eigvalsh(dyn.reshape(nk, 3 * n, 3 * n))
    assert w2.min() > 0, "structure must be mechanically stable"
    omega = np.sqrt(w2 * const.e * 1e20 / const.atomic_mass)
    return {"M": kind.count("M"), "O": kind.count("O"), "E": energy,
            "quanta": const.hbar * omega / const.e}


def make_slab(layers, coverage):
    """2x2 slab with the given number of M layers and equal faces."""
    atoms = {}
    for i, j in itertools.product(range(2), repeat=2):
        for l in range(layers):
            atoms[(2 * i, 2 * j, 2 * l)] = "M"
        for l in range(layers - 1):
            atoms[(2 * i + 1, 2 * j + 1, 2 * l + 1)] = "O"
        if coverage == 1.0 or (coverage == 0.5 and (i + j) % 2 == 0):
            atoms[(2 * i + 1, 2 * j + 1, -1)] = "O"
            atoms[(2 * i + 1, 2 * j + 1, 2 * layers - 1)] = "O"
    line = (np.arange(3) + 0.5) * np.pi / 3
    kpts = np.array([(x, y, 0.0) for x in line for y in line])
    return analyse(atoms, (4, 4, None), kpts)


def free_energy(system, T):
    """Static energy if T is None, else with harmonic vibrations."""
    if T is None:
        return system["E"]
    q = system["quanta"]
    f = q / 2 + KB * T * np.log1p(-np.exp(-q / (KB * T)))
    return system["E"] + f.sum(axis=1).mean()


def entropy(system, T):
    y = system["quanta"] / (KB * T)
    s = y / np.expm1(y) - np.log1p(-np.exp(-y))
    return KB * s.sum(axis=1).mean()


plane = (np.arange(6) + 0.5) * np.pi / 3
vertical = (np.arange(24) + 0.5) * np.pi / 12
bulk = analyse({(0, 0, 0): "M", (1, 1, 1): "O"}, (2, 2, 2),
               np.array(list(itertools.product(plane, plane, vertical))))
COVER = (0.0, 0.5, 1.0)
thin = {c: make_slab(8, c) for c in COVER}
thick = {c: make_slab(10, c) for c in COVER}


def excess(slab):
    return (slab["O"] - slab["M"]) / FACES


def gamma(slab, dmu, T=None):
    g = free_energy(slab, T) - slab["M"] * free_energy(bulk, T)
    return g / FACES - excess(slab) * (HALF_O2 + dmu)


# ---- oxygen gas --------------------------------------------------------
M_O2 = 2 * MASS["O"] * const.atomic_mass
INERTIA = MASS["O"] / 2 * const.atomic_mass * (O2_LENGTH * 1e-10)**2
B_ROT = const.hbar**2 / (2 * INERTIA) / const.e


def delta_mu(T, p):
    """Closed formula, classical rotation with symmetry number 2."""
    kT = KB * T
    trans = (2 * np.pi * M_O2 * const.k * T / const.h**2)**1.5
    q = trans * const.k * T / p * 3 * kT / (2 * B_ROT)
    q /= 1 - np.exp(-O2_QUANTUM / kT)
    return -0.5 * kT * np.log(q)


def gas_gibbs(n, T, p):
    """Gibbs energy of n molecules: finite n, explicit odd-J rotor sum."""
    kT = KB * T
    J = np.arange(1, 400, 2)
    rot = np.sum((2 * J + 1) * np.exp(-B_ROT * J * (J + 1) / kT))
    vib = np.sum(np.exp(-O2_QUANTUM * np.arange(200) / kT))
    wave = const.h / np.sqrt(2 * np.pi * M_O2 * const.k * T)
    volume = n * const.k * T / p
    lnz = n * np.log(3 * rot * vib * volume / wave**3) - gammaln(n + 1)
    return n * 2 * HALF_O2 - kT * lnz + n * kT


def box_work(slab, T, p, vibrations=True):
    """Work per area to turn bulk MO plus gas into the slab, closed box."""
    Ts = T if vibrations else None
    n = 1.0e6
    taken = (slab["O"] - slab["M"]) / 2
    work = free_energy(slab, Ts) - slab["M"] * free_energy(bulk, Ts)
    work += gas_gibbs(n - taken, T, p) - gas_gibbs(n, T, p)
    return work / FACES


# ---- line against closed-box work, and thickness -------------------------
pressures = P0 * 10.0 ** np.array([-12, -9, -5, -2, 0])
for c in COVER:
    assert abs(gamma(thin[c], -1.0) - gamma(thick[c], -1.0)) < 1e-10
    for T in (500.0, TEMP):
        mus = np.array([delta_mu(T, p) for p in pressures])
        for vib in (False, True):
            work = np.array([box_work(thick[c], T, p, vib)
                             for p in pressures])
            slopes = np.diff(work) / np.diff(mus)
            assert np.allclose(slopes, -(c - 0.5) / CELL, atol=1e-6)
            line = gamma(thin[c], mus, T if vib else None)
            # classical rotor and finite thickness limit the agreement
            assert np.max(np.abs(work - line)) < 2e-5

# ---- slope at constant pressure ------------------------------------------
isobar = {}
kT = KB * TEMP
enthalpy = 3.5 * kT + O2_QUANTUM / np.expm1(O2_QUANTUM / kT)
s_gas = (enthalpy - 2 * delta_mu(TEMP, P0)) / (2 * TEMP)
s_ex = {}
for c in COVER:
    s = thin[c]
    s_ex[c] = (entropy(s, TEMP) - s["M"] * entropy(bulk, TEMP)) / FACES
    isobar[c] = -excess(s) + s_ex[c] / s_gas
    Ta, Tb = TEMP - 1, TEMP + 1
    ma, mb = delta_mu(Ta, P0), delta_mu(Tb, P0)
    numeric = (gamma(s, mb, Tb) - gamma(s, ma, Ta)) / (mb - ma)
    assert abs(numeric - isobar[c]) < 1e-6
    assert abs(isobar[c] + excess(s)) > 1e-5   # vibrations do matter


# ---- crossings -------------------------------------------------------------
def crossing(a, b, T=None):
    diff = gamma(thin[a], 0.0, T) - gamma(thin[b], 0.0, T)
    return diff / (excess(thin[a]) - excess(thin[b]))


def pressure_at(dmu, T):
    return P0 * np.exp(2 * (dmu - delta_mu(T, P0)) / (KB * T))


PAIRS = ((0.0, 0.5), (0.5, 1.0))
for a, b in PAIRS:
    for vib in (False, True):
        p = pressure_at(crossing(a, b, TEMP if vib else None), TEMP)
        gap = (box_work(thin[a], TEMP, p, vib)
               - box_work(thin[b], TEMP, p, vib))
        assert abs(gap) < 1e-5

# ---- choice of reservoir -----------------------------------------------------
formation = bulk["E"] - E_METAL - HALF_O2


def gamma_metal(slab, dmu):
    """Same slab, but metal atoms exchanged with bulk metal."""
    return (slab["E"] - slab["M"] * E_METAL
            - slab["O"] * (HALF_O2 + dmu)) / FACES


for c in COVER:
    assert abs(gamma_metal(thin[c], formation)
               - gamma(thin[c], formation)) < 1e-10
    assert abs(gamma_metal(thick[c], 0) - gamma_metal(thin[c], 0)) > 0.1

# ---- all occupations of a 4x4 outer oxygen layer -----------------------------
occ = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
number = occ.sum(axis=(1, 2))
pairs = (occ * np.roll(occ, 1, 1) + occ * np.roll(occ, 1, 2)).sum(axis=(1, 2))
layer_E = number * (4 * BOND["MO"] + BOND["OO"]) + pairs * BOND["OO"]


def layer_terms(dmu):
    return layer_E - number * (HALF_O2 + dmu)


def envelope(dmu):
    return min(gamma(thin[c], dmu) for c in COVER)


def fluctuating(dmu):
    lnxi = logsumexp(-layer_terms(dmu) / kT)
    return gamma(thin[0.0], dmu) - kT * lnxi / (16 * CELL)


for dmu in np.linspace(formation, 0, 26):
    lowest = gamma(thin[0.0], dmu) + layer_terms(dmu).min() / (16 * CELL)
    assert abs(lowest - envelope(dmu)) < 1e-10

h = 3e-4
mean_cover = {}
for dmu in (-2.0, -1.6, -1.2, -1.0):
    x = -layer_terms(dmu) / kT
    weight = np.exp(x - logsumexp(x))
    mean = weight @ number
    var = weight @ (number - mean)**2
    lo, mid, hi = (fluctuating(dmu + d) for d in (-h, 0, h))
    assert abs((hi - lo) / (2 * h) + (mean / 16 - 0.5) / CELL) < 1e-5
    curvature = -var / (kT * 16 * CELL)
    assert abs((hi - 2 * mid + lo) / h**2 / curvature - 1) < 0.01
    assert mid < envelope(dmu)
    mean_cover[dmu] = mean / 16

# ---- output --------------------------------------------------------------------
print(f"lattice constant {LATTICE:.1f} A, 1x1 cell area {CELL:.1f} A^2")
print("bond energies MO, MM, OO:", *BOND.values(), "eV")
print(f"springs near, next: {K_NEAR}, {K_NEXT} eV/A^2")
print(f"masses M, O: {MASS['M']}, {MASS['O']} u")
print(f"half O2 energy {HALF_O2} eV, metal energy {E_METAL} eV per atom")
print(f"O2 bond length {O2_LENGTH} A, quantum {O2_QUANTUM} eV")
print(f"bulk MO energy {bulk['E']:.3f} eV per formula unit")
print(f"formation energy {formation:.3f} eV per formula unit")
print("2x2 slabs with 8 M layers, both faces equal:")
for c in COVER:
    s = thin[c]
    print(f"coverage {c}: N_M {s['M']}, N_O {s['O']}, E {s['E']:.3f} eV")
    print(f"  excess Gamma {excess(s):.5f} per A^2")
    g0 = gamma(s, 0.0)
    print(f"  static gamma0 {g0:.5f} eV/A^2 = {g0 * TO_SI:.3f} J/m^2")
    gl = gamma(s, formation)
    print(f"  static gamma at metal-rich limit {gl:.5f} eV/A^2")
    v5, v10 = (gamma(s, 0.0, T) - g0 for T in (500.0, TEMP))
    print(f"  vibrational shift 500 K {v5:.5f}, 1000 K {v10:.5f} eV/A^2")
    print(f"  excess entropy at 1000 K {s_ex[c] * 1e6:.3f} 1e-6 eV/K/A^2")
    print(f"  slope along 1 bar at 1000 K {isobar[c]:.5f} per A^2")
print(f"gas entropy per O at 1000 K, 1 bar {s_gas * 1e3:.4f} meV/K")
for T in (500.0, TEMP):
    print(f"dmu at {T:.0f} K, 1 bar: {delta_mu(T, P0):.4f} eV")
for a, b in PAIRS:
    m0, m1 = crossing(a, b), crossing(a, b, TEMP)
    print(f"crossing {a} to {b}: static dmu {m0:.4f} eV")
    print(f"  pressure at 1000 K {pressure_at(m0, TEMP) / P0:.3e} bar")
    print(f"  with vibrations at 1000 K: dmu {m1:.4f} eV")
    print(f"  pressure at 1000 K {pressure_at(m1, TEMP) / P0:.3e} bar")
print("fluctuating outer layer, 4x4 cell, 1000 K, static energies:")
for dmu, cov in mean_cover.items():
    drop = (envelope(dmu) - fluctuating(dmu)) * 1e3
    print(f"dmu {dmu} eV: coverage {cov:.4f}, drop {drop:.3f} meV/A^2")
print("all assertions hold")
```

Printed output:

```
lattice constant 3.0 A, 1x1 cell area 9.0 A^2
bond energies MO, MM, OO: -1.3 0.1 0.2 eV
springs near, next: 5.0, 2.0 eV/A^2
masses M, O: 50.0, 16.0 u
half O2 energy -3.0 eV, metal energy -4.0 eV per atom
O2 bond length 1.2 A, quantum 0.2 eV
bulk MO energy -9.500 eV per formula unit
formation energy -2.500 eV per formula unit
2x2 slabs with 8 M layers, both faces equal:
coverage 0.0: N_M 32, N_O 28, E -266.000 eV
  excess Gamma -0.05556 per A^2
  static gamma0 0.36111 eV/A^2 = 5.786 J/m^2
  static gamma at metal-rich limit 0.22222 eV/A^2
  vibrational shift 500 K -0.00864, 1000 K -0.00589 eV/A^2
  excess entropy at 1000 K -9.450 1e-6 eV/K/A^2
  slope along 1 bar at 1000 K 0.04806 per A^2
coverage 0.5: N_M 32, N_O 32, E -286.000 eV
  excess Gamma 0.00000 per A^2
  static gamma0 0.25000 eV/A^2 = 4.005 J/m^2
  static gamma at metal-rich limit 0.25000 eV/A^2
  vibrational shift 500 K -0.00713, 1000 K -0.01344 eV/A^2
  excess entropy at 1000 K 12.894 1e-6 eV/K/A^2
  slope along 1 bar at 1000 K 0.01023 per A^2
coverage 1.0: N_M 32, N_O 36, E -302.800 eV
  excess Gamma 0.05556 per A^2
  static gamma0 0.18333 eV/A^2 = 2.937 J/m^2
  static gamma at metal-rich limit 0.32222 eV/A^2
  vibrational shift 500 K -0.00235, 1000 K -0.01480 eV/A^2
  excess entropy at 1000 K 29.256 1e-6 eV/K/A^2
  slope along 1 bar at 1000 K -0.03233 per A^2
gas entropy per O at 1000 K, 1 bar 1.2599 meV/K
dmu at 500 K, 1 bar: -0.4948 eV
dmu at 1000 K, 1 bar: -1.0982 eV
crossing 0.0 to 0.5: static dmu -2.0000 eV
  pressure at 1000 K 8.135e-10 bar
  with vibrations at 1000 K: dmu -2.1360 eV
  pressure at 1000 K 3.460e-11 bar
crossing 0.5 to 1.0: static dmu -1.2000 eV
  pressure at 1000 K 9.418e-02 bar
  with vibrations at 1000 K: dmu -1.2244 eV
  pressure at 1000 K 5.351e-02 bar
fluctuating outer layer, 4x4 cell, 1000 K, static energies:
dmu -2.0 eV: coverage 0.2446, drop 4.078 meV/A^2
dmu -1.6 eV: coverage 0.5000, drop 0.532 meV/A^2
dmu -1.2 eV: coverage 0.7554, drop 4.078 meV/A^2
dmu -1.0 eV: coverage 0.9306, drop 0.783 meV/A^2
all assertions hold
```
